# Total Weyl Chirality in the Brillouin Zone from Slice Chern Numbers

A crystal has an $N\times N$ Hermitian Bloch Hamiltonian $H(\mathbf k)$, smooth in the three-dimensional wavevector $\mathbf k$. For each reciprocal lattice vector $\mathbf G$,

$$H(\mathbf k+\mathbf G)=V_{\mathbf G}H(\mathbf k)V_{\mathbf G}^\dagger ,\qquad V_{\mathbf G}V_{\mathbf G'}=V_{\mathbf G+\mathbf G'},$$

where the unitary $V_{\mathbf G}$ does not depend on $\mathbf k$. If the orbital positions enter the Bloch phases, $V_{\mathbf G}$ is a diagonal matrix of phases; otherwise it is the identity.

Order the bands by energy at each $\mathbf k$. Bands $n$ and $n+1$ touch at finitely many points $\mathbf k_i$ of the zone, called nodes, and are separated everywhere else. The nodes may lie at different energies. The lowest $n$ bands are called occupied, as a label only. With $|u_m\rangle$ an orthonormal frame of the occupied space, define

$$\mathbf A=i\sum_{m=1}^n\langle u_m|\nabla u_m\rangle,\qquad \mathbf F=\nabla\times\mathbf A,\qquad \chi_i=\frac1{2\pi}\oint_{S_i}\mathbf F\cdot d\mathbf S ,$$

where $S_i$ is a small sphere around node $i$ with outward normal. The question is what lattice periodicity demands of the charges $\chi_i$.

## (a) Show that $\mathbf F$ is frame independent, periodic, and free of divergence away from the nodes.

**Solution.** Where the gap above band $n$ is open, the projector on the occupied space is smooth. Projecting a fixed basis from $\mathbf k_0$ onto the occupied space at nearby $\mathbf k$, and orthonormalizing it, gives a smooth local frame. Any other smooth frame is $|u'_m\rangle=\sum_l|u_l\rangle U_{lm}$ with $U$ unitary. The product rule gives

$$\mathbf A'=i\sum_{mlj}U^*_{lm}U_{jm}\langle u_l|\nabla u_j\rangle+i\sum_{lm}U^*_{lm}\nabla U_{lm}.$$

In the first term $\sum_mU_{jm}U^*_{lm}=\delta_{jl}$, which leaves $\mathbf A$. The second is $i\,\mathrm{Tr}\,U^\dagger\nabla U=i\nabla\ln\det U$. Since $\det U$ is a pure phase,

$$\mathbf A'=\mathbf A-\nabla\arg\det U .$$

The curl of a gradient vanishes, so $\mathbf F'=\mathbf F$. Also $\nabla\cdot\mathbf F=\nabla\cdot(\nabla\times\mathbf A)=0$ wherever a smooth frame exists, that is, away from the nodes.

At $\mathbf k+\mathbf G$ the states $V_{\mathbf G}|u_m(\mathbf k)\rangle$ span the occupied space. The constant $V_{\mathbf G}$ cancels in $\langle u_m|V_{\mathbf G}^\dagger V_{\mathbf G}|\nabla u_m\rangle$, so $\mathbf F(\mathbf k+\mathbf G)=\mathbf F(\mathbf k)$. This holds even if $H$ itself is not periodic.

## (b) Show that the flux of $\mathbf F$ through a closed surface that avoids the nodes is $2\pi$ times an integer.

**Solution.** Cut the surface into small patches $\alpha$, each with its own smooth frame. Stokes' theorem on each patch gives

$$\exp\Big(i\oint\mathbf F\cdot d\mathbf S\Big)=\prod_{\text{edges}}\exp\Big(i\int_s^t(\mathbf A_\alpha-\mathbf A_\beta)\cdot d\mathbf l\Big).$$

Each edge runs from $s$ to $t$ with patch $\alpha$ on its left and $\beta$ on its right; the two boundaries traverse it in opposite directions. Write frame $\alpha$ as frame $\beta$ times $U_{\beta\alpha}$. By (a), the edge contributes

$$\frac{\det U_{\beta\alpha}(s)}{\det U_{\beta\alpha}(t)}=\det U_{\beta\alpha}(s)\,\det U_{\alpha\beta}(t).$$

Seen from either endpoint, looking along the edge away from that endpoint, the factor is $\det U_{\text{right,left}}$. If patches $1,2,\dots,p$ surround a vertex anticlockwise, the factors there multiply to

$$\det(U_{12}U_{23}\cdots U_{p1})=1,$$

because the frame changes lead back to the first frame. The whole product is 1, and the flux is a multiple of $2\pi$.

The argument covers spheres and also a planar slice of the zone whose opposite edges are identified. Frames are carried across those edges by $V_{\mathbf G}$, and the rule $V_{\mathbf G}V_{\mathbf G'}=V_{\mathbf G+\mathbf G'}$ makes them agree at the corners.

## (c) Find the charge of a linear two-band node.

Near the node let

$$H=\mathbf w\cdot\mathbf q+\sum_{aj}\sigma_a v_{aj}q_j,\qquad \mathbf q=\mathbf k-\mathbf k_i,\qquad \det v\neq0 .$$

**Solution.** Take first $\mathbf w=0$ and $v=1$. With $\theta,\phi$ the polar angles of $\mathbf q$, the lower state is

$$c=\begin{pmatrix}\sin(\theta/2)\\-e^{i\phi}\cos(\theta/2)\end{pmatrix}.$$

Indeed, the upper component of $(\boldsymbol\sigma\cdot\hat{\mathbf q})c$ is $\cos\theta\sin(\theta/2)-\sin\theta\cos(\theta/2)=-\sin(\theta/2)$, and the lower one works likewise. The angular components of the connection are

$$A_\theta=i\,c^\dagger\partial_\theta c=0,\qquad A_\phi=i\,c^\dagger\partial_\phi c=i\cdot i\cos^2(\theta/2)=-\cos^2(\theta/2).$$

The flux per $d\theta\,d\phi$ is $\partial_\theta A_\phi=\tfrac12\sin\theta$. Dividing by the area element $q^2\sin\theta$ gives

$$\mathbf F=\frac{\mathbf q}{2q^3},\qquad \oint\mathbf F\cdot d\mathbf S=\frac{4\pi q^2}{2q^2}=2\pi,$$

so $\chi=+1$.

For general $v$, set $d_a=\sum_jv_{aj}q_j$. The sphere in $\mathbf q$ becomes an ellipsoid in $\mathbf d$ around the origin. Its flux has magnitude $2\pi$, because no node lies between it and a sphere. The map keeps the outward orientation if $\det v>0$ and reverses it if $\det v<0$. The tilt $\mathbf w\cdot\mathbf q$ multiplies the identity and changes neither the eigenvectors nor their order. Thus

$$\chi=\mathrm{sgn}\det v ,$$

which is the chirality of the Weyl node.

Two kinds of correction remain. Terms of order $q^2$ are smaller than the linear splitting on a small enough sphere. They can be switched on without closing the gap there, and a continuous integer cannot change.

Other bands enter through a smooth frame $W(\mathbf k)$ of the touching pair, with $|u\rangle=Wc$. This adds $i\,c^\dagger W^\dagger(\nabla W)c$ to $\mathbf A$. That field does not depend on the phase of $c$ and is smooth on the whole sphere, so its curl has zero net flux by Stokes' theorem. Lower bands separated from the pair have a smooth frame throughout the ball and also add zero.

## (d) How does the Chern number of a planar slice change with its height?

**Solution.** Write $\mathbf k=\sum_j\kappa_j\mathbf b_j/2\pi$ with right-handed primitive reciprocal vectors $\mathbf b_j$. Each $\kappa_j$ has period $2\pi$. For a slice at fixed $\kappa_3$ containing no node, define

$$C(\kappa_3)=\frac1{2\pi}\int_{\text{slice}}\mathbf F\cdot d\mathbf S,$$

with the normal along $\mathbf b_1\times\mathbf b_2$. By (b) this is an integer.

Take two such slices, $\kappa_3^-<\kappa_3^+$, and the slab of one unit cell between them. Shift the cell sideways so that no node lies on its side walls, which is possible because the nodes are finite in number. Remove a small ball around each enclosed node. In what remains $\nabla\cdot\mathbf F=0$, so the total outward flux is zero:

$$2\pi C(\kappa_3^+)-2\pi C(\kappa_3^-)+\Phi_{\text{sides}}-2\pi\sum_{i\in\text{slab}}\chi_i=0 .$$

The lower slice has a minus sign because its outward normal points down. The balls have one because the outward normal of the remaining region points into them. Opposite side walls differ by $\mathbf b_1$ or $\mathbf b_2$; they carry equal $\mathbf F$ and opposite normals, so $\Phi_{\text{sides}}=0$. Hence

$$C(\kappa_3^+)-C(\kappa_3^-)=\sum_{i\in\text{slab}}\chi_i .$$

Between node heights $C$ is constant. At a node it jumps by the node's charge, and nodes at the same height add their charges.

## (e) Where on the slice does the jump arise?

Use the cone $H=\boldsymbol\sigma\cdot\mathbf q$ and a disc of radius $R$, centred above or below the node at height $q_z=h$.

**Solution.** On the disc $F_z=h/[2(r^2+h^2)^{3/2}]$, so

$$\Phi=\int_0^R\frac{h\,2\pi r\,dr}{2(r^2+h^2)^{3/2}}=\pi h\left[-\frac1{\sqrt{r^2+h^2}}\right]_0^R=\pi\,\mathrm{sgn}(h)\left[1-\frac{|h|}{\sqrt{R^2+h^2}}\right].$$

With $R=1$ and $h=\pm0.1$, $\Phi/2\pi=\pm\tfrac12(1-0.1/\sqrt{1.01})=\pm0.4502$. At $h=\pm0.01$ it is $\pm0.4950$. As $h\to0$ the values tend to $\pm\tfrac12$, and crossing the node changes the flux by one unit. Outside the disc $\mathbf F$ is smooth through $h=0$, so the jump comes from the disc, however small $R$ is.

If instead $R\to\infty$ at fixed $h$, the flux is again $\pm\tfrac12$ unit. This half-integer does not contradict (b), because an infinite plane in the continuum is not a closed surface.

## (f) What is the sum of the charges over the whole zone?

**Solution.** Start from a slice at $\kappa_3^0$ that contains no node and raise it by one full period. It passes every node once, so (d) gives

$$C(\kappa_3^0+2\pi)-C(\kappa_3^0)=\sum_{i\in\text{zone}}\chi_i .$$

The final slice is the first one displaced by $\mathbf b_3$. By (a) it carries the same $\mathbf F$, so the left side is zero:

$$\boxed{\sum_{i\in\text{zone}}\chi_i=0}$$

If all nodes are linear two-band nodes, each charge is $\pm1$. There are then equally many of each sign, and their total number is even. Under the stated assumptions a Weyl node cannot be the only touching point between two given bands. Its partner need not be a linear node, however: an isolated node with $\det v=0$, for example one that disperses cubically along one axis, can carry the opposite charge.

Both periodicity and the isolation of the nodes matter. The continuum cone of (e) has total charge $+1$: its plane flux goes from $-\tfrac12$ to $+\tfrac12$ unit, and nothing identifies the last plane with the first. If the bands also touch along a closed line, the line must be enclosed in a tube, and the tube's flux joins the balance. The point charges alone then need not cancel.

## (g) Find the nodes and charges of a lattice model with unequal charges.

Take a cubic lattice, $\mathbf k$ in units of the inverse lattice constant (numbers in rad), and energies in units of a hopping $t$. Let $H=\mathbf d\cdot\boldsymbol\sigma$ with

$$\begin{aligned}d_x&=\cos k_x-\cos k_y+g,\qquad g=\delta(1+\sin k_z),\\ d_y&=\sin k_x\sin k_y,\\ d_z&=\cos k_z+2-\cos k_x-\cos k_y+\epsilon\sin k_x,\end{aligned}$$

and the round values $\delta=0.2$, $\epsilon=0.3$. The model represents no particular material.

**Solution.** Nodes need $\mathbf d=0$, and $d_y=0$ leaves four branches. Note that $0\le g\le0.4$.

- $k_y=\pi$: $d_x=0$ needs $\cos k_x=-1-g$, so $g=0$, $k_x=\pi$, $k_z=-\pi/2$. There $d_z=4$, so there is no node.
- $k_x=\pi$: $\cos k_y=-1+g\le-0.6$, so $d_z\ge-1+3+0.6>0$, and there is no node.
- $k_x=0$: $\cos k_y=1+g$, so $g=0$, $k_y=0$, $k_z=-\pi/2$. There $d_z=0$. This is node 1.
- $k_y=0$: $\cos k_x=1-g$ and $\sin k_x=\pm\sqrt{g(2-g)}$.

On the last branch put $k_z=-\pi/2+2x$ with $0<x<\pi$; $x=0$ is node 1 again. Then $\cos k_z=2\sin x\cos x$ and $g=2\delta\sin^2x$. Dividing $d_z=0$ by $2\sin x$ gives

$$\cos x+\delta\sin x\pm\epsilon\sqrt\delta\sqrt{1-\delta\sin^2x}=0 .$$

For $x\le\pi/2$ the first two terms are at least $0.2$ and the last is at most $0.3\sqrt{0.2}<0.14$ in size, so there is no root. For $\pi/2<x<\pi$ the left side falls steadily: its derivative contains $-\sin x+\delta\cos x<0$, and the root term adds at most $0.04\sin x$. It is positive at $\pi/2$ and negative at $\pi$, so each sign gives one root. Newton's method yields

- node 2: $(-0.9241,\,0,\,1.7295)$;
- node 3: $(0.8778,\,0,\,2.2043)$.

At these two nodes $\sin k_y=0$ and $\cos k_y=1$, so

$$v=\begin{pmatrix}-\sin k_x&0&\delta\cos k_z\\0&\sin k_x&0\\ \sin k_x+\epsilon\cos k_x&0&-\sin k_z\end{pmatrix},$$

$$\det v=\sin k_x\left[\sin k_x\sin k_z-\delta\cos k_z(\sin k_x+\epsilon\cos k_x)\right].$$

Inserting the coordinates gives $0.6445\,t^3$ for node 2 and $0.5646\,t^3$ for node 3. Both have $\chi=+1$.

At node 1 $\det v=0$, and the linear rule does not apply. Let $q_z=k_z+\pi/2$ and use $p=d_z$ as the third coordinate; since $\partial d_z/\partial q_z=1$ at the node, this keeps the orientation. To leading order $q_z=p-\epsilon k_x$, and

$$d_x=\tfrac12(k_y^2-k_x^2)+\tfrac12\delta(p-\epsilon k_x)^2,\qquad d_y=k_xk_y .$$

Subtract a small constant $\eta>0$ from $d_x$. This does not close the gap on a fixed sphere around the node, so the enclosed charge stays the same. The zeros now have $p=0$ and $k_xk_y=0$. With $k_y=0$ one would need $-\tfrac12(1-\delta\epsilon^2)k_x^2=\eta$, which is impossible. With $k_x=0$ one finds $k_y=\pm\sqrt{2\eta}$. At both zeros the derivatives of $(d_x,d_y,d_z)$ with respect to $(k_x,k_y,p)$ have determinant

$$\begin{vmatrix}0&k_y&0\\k_y&0&0\\0&0&1\end{vmatrix}=-k_y^2<0 .$$

Node 1 is therefore two merged nodes of chirality $-1$, with $\chi_1=-2$. The sum is $-2+1+1=0$. The theorem balances charge, not the number of touching points, which is three here.

## (h) Follow the slice Chern number through this model in all three directions.

**Solution.** One value of $C$ can be found by hand. At $k_z=0$,

$$d_z=3-\cos k_y-(\cos k_x-\epsilon\sin k_x)\ge2-\sqrt{1+\epsilon^2}>0 .$$

The direction of $\mathbf d$ never reaches the south pole. The lower state $(e^{-i\phi}\sin\frac\theta2,-\cos\frac\theta2)$, with $\theta,\phi$ now the angles of $\mathbf d$, is then smooth and periodic on the whole slice. Stokes' theorem gives $C=0$.

The other values can be computed on a mesh without using the node charges. For a small step, $\langle u(\mathbf k)|u(\mathbf k+\boldsymbol\delta)\rangle\approx e^{-i\mathbf A\cdot\boldsymbol\delta}$. The flux through a mesh cell is thus minus the phase of the product of overlaps around its edge. Summing over a $120\times120$ mesh gives, for slices normal to $k_z$,

- $C=0$ at $k_z=0.0794$;
- $C=1$ at $k_z=1.9669$, above node 2;
- $C=2$ at $k_z=3.4584$, above node 3.

Node 1 recurs at $-\pi/2+2\pi$, where its charge $-2$ takes $C$ back to 0. Slices $0.1$ rad below and above the nodes give $2\to0$ at node 1, $0\to1$ at node 2 and $1\to2$ at node 3.

Along $k_x$ the nodes come in the order 2, 1, 3. The mesh gives $C=1$ at $k_x=-0.4621$, $C=-1$ at $0.4389$ and $C=0$ at $3.1184$. The jumps are $+1,-2,+1$: the order has changed, but the charges have not.

All three nodes lie at $k_y=0$. Their jumps must cancel there together, and $C=0$ is found at both $k_y=-0.5$ and $k_y=0.5$. Equal Chern numbers on two slices therefore do not show that the region between them is free of nodes.
